# Equal classical and quantum energy relaxation of an oscillator in a harmonic bath: test program

```python
# Result under test: an oscillator (frequency Omega) coupled by -q*sum(c_k x_k)
# to harmonic modes has the same energy relaxation rate gamma = J(Omega)/Omega
# in classical and in quantum mechanics (weak coupling), while treatments with
# a quantum oscillator and a classical bath give other results.
# Mass-weighted coordinates, atomic units (hbar = 1).
# J(w) = (pi/2) sum c_k^2/w_k delta(w-w_k) = eta*w*exp(-w/cutoff).
# x = Omega/kT; "phase-free" means <q>=<p>=<qp+pq>=0, <p^2>=Omega^2<q^2>.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import expm_multiply
from scipy.integrate import solve_ivp
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import curve_fit
from scipy.constants import physical_constants as pc

KELVIN = pc['kelvin-hartree relationship'][0]
TIME_PS = pc['atomic unit of time'][0] * 1e12

# ---------- small system, any coupling: Schroedinger against Newton ----------
# Here the unit of frequency is the oscillator frequency itself.
w_small = np.array([0.8, 1.3])
c_small = np.array([0.25, 0.30])
L = 14
lower = sp.diags(np.sqrt(np.arange(1, L)), 1)
number = sp.diags(np.arange(L) + 0.5)
one = sp.identity(L)


def kron3(a, b, c):
    return sp.kron(sp.kron(a, b), c, format='csr')


pos = [(lower + lower.T) / np.sqrt(2 * w) for w in (1.0, *w_small)]
H = (kron3(number, one, one) + w_small[0] * kron3(one, number, one)
     + w_small[1] * kron3(one, one, number)
     - c_small[0] * kron3(pos[0], pos[1], one)
     - c_small[1] * kron3(pos[0], one, pos[2]))
start = np.zeros((L**3, 4), complex)
for col, (n, b) in enumerate([(0, 0), (1, 0), (0, 1), (1, 1)]):
    start[n * L * L + b * L, col] = 1.0
t_small = np.linspace(0, 20, 41)
psi = expm_multiply(-1j * H.tocsr(), start, start=0, stop=20, num=41,
                    endpoint=True)
prob = (np.abs(psi)**2).reshape(41, L, L * L, 4).sum(axis=2)
energy_q = np.einsum('tnc,n->tc', prob, np.arange(L) + 0.5)
diff_vacuum = energy_q[:, 1] - energy_q[:, 0]
diff_excited = energy_q[:, 3] - energy_q[:, 2]


def newton(t, y):
    q, p, x, v = y[0], y[1], y[2:4], y[4:6]
    return np.concatenate(([p, -q + c_small @ x], v,
                           -w_small**2 * x + c_small * q))


def newton_energy(y0):
    s = solve_ivp(newton, (0, 20), y0, t_eval=t_small, method='DOP853',
                  rtol=1e-10, atol=1e-12)
    return 0.5 * (s.y[0]**2 + s.y[1]**2)


r2 = np.sqrt(2.0)
diff_newton = 0.5 * (newton_energy([r2, 0, 0, 0, 0, 0])
                     + newton_energy([0, r2, 0, 0, 0, 0]))
err_vac = np.max(np.abs(diff_vacuum - diff_newton))
err_exc = np.max(np.abs(diff_excited - diff_newton))
assert err_vac < 1e-5 and err_exc < 1e-5
assert diff_newton.min() < 0.7   # real energy exchange takes place
print(f"3-mode test: lowest energy difference = {diff_newton.min():.4f} quanta")
print(f"3-mode quantum-classical deviation, bath vacuum = {err_vac:.1e} quanta")
print(f"3-mode quantum-classical deviation, bath excited = {err_exc:.1e} quanta")

# ---------- Ehrenfest: wavefunction plus classical bath modes ----------
M = 40
levels = np.arange(M) + 0.5
a = np.diag(np.sqrt(np.arange(1, M)), 1)
q_matrix = (a + a.T) / r2


def ehrenfest(t, y):
    c, x, v = y[:M], y[M:M + 2].real, y[M + 2:].real
    qc = q_matrix @ c
    mean_q = np.vdot(c, qc).real
    return np.concatenate((-1j * (levels * c - (c_small @ x) * qc), v,
                           -w_small**2 * x + c_small * mean_q))


y0 = np.zeros(M + 4, complex)
y0[1] = 1.0
y0[M:M + 2] = [1.0, -0.5]
sol = solve_ivp(ehrenfest, (0, 20), y0, t_eval=t_small, method='DOP853',
                rtol=1e-8, atol=1e-10)
energy_ehr = levels @ np.abs(sol.y[:M])**2
centroid = newton_energy([0, 0, 1.0, -0.5, 0, 0])
err_ehr = np.max(np.abs(energy_ehr - 1.5 - centroid))
assert err_ehr < 1e-5 and centroid.max() > 0.05
print(f"Ehrenfest test: largest centroid energy = {centroid.max():.4f} quanta")
print(f"Ehrenfest test: deviation from frozen width = {err_ehr:.1e} quanta")

# ---------- dense bath ----------
Omega, eta, cutoff, n0 = 0.01, 2e-4, 0.01, 3
N = 900
dw = 6 * Omega / N
wk = (np.arange(N) + 0.5) * dw


def J(w, strength=eta):
    return strength * w * np.exp(-w / cutoff)


gamma = J(Omega) / Omega
T1 = 1 / gamma
times = np.linspace(0, 3 * T1, 301)
assert times[-1] < 0.6 * 2 * np.pi / dw   # no recurrence of the finite bath


def squared_propagators(strength):
    ck2 = 2 / np.pi * wk * J(wk, strength) * dw
    V = np.diag(np.concatenate(([Omega**2], wk**2)))
    V[0, 1:] = V[1:, 0] = -np.sqrt(ck2)
    lam, U = np.linalg.eigh(V)
    assert lam[0] > 0
    nu = np.sqrt(lam)
    ph = np.outer(times, nu)
    C, S = np.cos(ph), np.sin(ph)
    return [((U[0] * f) @ U.T)**2 for f in (C, S / nu, S * nu)]


def energy(props, e_system, e_bath):
    """Oscillator energy in quanta; inputs are initial mean mode energies."""
    e = np.concatenate(([e_system], e_bath))
    w = np.concatenate(([Omega], wk))
    x2, p2 = e / w**2, e
    A2, B2, D2 = props
    return 0.5 * (D2 @ x2 + A2 @ p2
                  + Omega**2 * (A2 @ x2 + B2 @ p2)) / Omega


full = squared_propagators(eta)
weak = squared_propagators(eta / 4)
window = slice(30, 251)
rate_error = []
for props, g in ((full, gamma), (weak, gamma / 4)):
    d = energy(props, Omega, np.zeros(N))
    slope = -np.polyfit(times[window], np.log(d[window]), 1)[0]
    rate_error.append(abs(slope / g - 1))
assert rate_error[0] < 0.02 and rate_error[1] < 0.5 * rate_error[0]

print(f"Omega = {Omega:.4f} Eh, bath cutoff = {cutoff:.4f} Eh")
print(f"eta = {eta:.6f} a.u., initial level n = {n0}")
print(f"bath modes = {N}, highest frequency = {wk[-1]:.5f} a.u.")
print(f"gamma = J(Omega)/Omega = {gamma:.4e} a.u.")
print(f"gamma/Omega = {gamma / Omega:.5f}")
print(f"T1 = 1/gamma = {T1:.1f} a.u. = {T1 * TIME_PS:.4f} ps")
print(f"relative rate error at eta = {rate_error[0]:.5f}")
print(f"relative rate error at eta/4 = {rate_error[1]:.5f}")

# time grid for Fourier integrals of the bath force correlation function
width = 80 / Omega
tau = np.arange(0, 6 * width, 0.2 / Omega)
weight = np.exp(-tau**2 / (2 * width**2)) * (tau[1] - tau[0])
weight[0] *= 0.5
cos_t, sin_t = np.cos(np.outer(tau, wk)), np.sin(np.outer(tau, wk))
ck2 = 2 / np.pi * wk * J(wk) * dw


def spectrum(corr, w):
    return 2 * np.real(np.sum(weight * np.exp(1j * w * tau) * corr))


def ladder_gap(down, up, size=60):
    """Slowest relaxation rate of the ladder with rates n*down, (n+1)*up.
    The rate matrix is made symmetric by its detailed-balance weights."""
    n = np.arange(size)
    diag = n * down + (n + 1) * up
    diag[-1] -= size * up
    off = -(n[:-1] + 1) * np.sqrt(down * up)
    return np.sort(eigvalsh_tridiagonal(diag, off))[1]


def decay(s, amp, rate, end):
    return end + amp * np.exp(-rate * s)


for T in (300, 1000, 3000):
    kT = T * KELVIN
    x = Omega / kT
    theta_q, theta_c = 0.5 / np.tanh(x / 2), 1 / x
    bath_q = 0.5 * wk / np.tanh(wk / (2 * kT))
    bath_c = np.full(N, kT)
    e0 = (n0 + 0.5) * Omega
    Eq, Ec = energy(full, e0, bath_q), energy(full, e0, bath_c)
    Em = n0 + 0.5 + energy(full, 0.0, bath_c)
    s = gamma * times
    assert np.max(np.abs(Eq - decay(s, n0 + .5 - theta_q, 1, theta_q))) < 0.04
    assert np.max(np.abs(Ec - decay(s, n0 + .5 - theta_c, 1, theta_c))) < 0.04
    assert np.max(np.abs(Em - decay(s, -theta_c, 1, n0 + .5 + theta_c))) < 0.04
    fit = [curve_fit(decay, s[10:], E[10:], p0=(3, 1, 0.5))[0][1]
           for E in (Eq, Ec)]
    assert abs(fit[0] - 1) < 0.03 and abs(fit[1] - 1) < 0.03

    # golden-rule rates from the time correlation functions
    corr_q = cos_t @ (ck2 * bath_q / wk**2) - 1j * (sin_t @ (ck2 / (2 * wk)))
    corr_c = cos_t @ (ck2 * kT / wk**2)
    down = spectrum(corr_q, Omega) / (2 * Omega)
    up = spectrum(corr_q, -Omega) / (2 * Omega)
    nb = 1 / np.expm1(x)
    assert abs(down / (gamma * (nb + 1)) - 1) < 0.01
    assert abs(up / (gamma * nb) - 1) < 0.03   # finite time window broadens
    S_c = spectrum(corr_c, Omega)
    assert abs(S_c / (2 * kT * gamma) - 1) < 0.01
    boltz = np.exp(-x)
    k1 = S_c / Omega / (1 + boltz)
    k2 = S_c / (2 * Omega)
    gap_q = ladder_gap(down, up)
    gap_1, gap_2 = ladder_gap(k1, k1 * boltz), ladder_gap(k2, k2 * boltz)
    assert abs(gap_q / gamma - 1) < 0.01
    assert abs(gap_1 / (gamma * np.tanh(x / 2) / (x / 2)) - 1) < 0.01
    assert abs(gap_2 / (gamma * (1 - boltz) / x) - 1) < 0.01

    # prescribed classical noise: explicit mean work on the oscillator

    def window2(freq):
        return (T1 * np.sinc(freq * T1 / (2 * np.pi)))**2

    heat = 0.25 * np.sum(ck2 * kT / wk**2
                         * (window2(Omega - wk) + window2(Omega + wk)))
    assert abs(heat / kT - 1) < 0.03   # gamma*kT*t at t = T1

    print(f"--- T = {T} K: kT = {kT:.6f} Eh, x = {x:.4f}")
    print(f"weak-coupling equilibrium energy/quantum: quantum {theta_q:.4f}, "
          f"classical {theta_c:.4f}")
    print(f"fitted rate/gamma: quantum {fit[0]:.4f}, classical {fit[1]:.4f}")
    for label, i in (("T1", 100), ("3 T1", 300)):
        print(f"E/quantum at {label}: quantum {Eq[i]:.4f}, "
              f"classical {Ec[i]:.4f}, Ehrenfest {Em[i]:.4f}")
    print(f"golden rule: k10/gamma = {down / gamma:.5f}, "
          f"k01/gamma = {up / gamma:.3e}")
    print(f"(k10+k01)/gamma = {(down + up) / gamma:.4f}, "
          f"ladder rate/gamma = {gap_q / gamma:.4f}")
    print(f"mixed T1/true T1: repair 1 = {gamma / gap_1:.4f}, "
          f"repair 2 = {gamma / gap_2:.4f}")
    print(f"mixed T1: repair 1 = {TIME_PS / gap_1:.4f} ps, "
          f"repair 2 = {TIME_PS / gap_2:.4f} ps")
    print(f"prescribed noise: energy gain in T1 = {heat / Omega:.4f} quanta")

print("all good")
```

Output:

```
3-mode test: lowest energy difference = 0.0525 quanta
3-mode quantum-classical deviation, bath vacuum = 4.1e-10 quanta
3-mode quantum-classical deviation, bath excited = 1.0e-08 quanta
Ehrenfest test: largest centroid energy = 0.5643 quanta
Ehrenfest test: deviation from frozen width = 4.0e-09 quanta
Omega = 0.0100 Eh, bath cutoff = 0.0100 Eh
eta = 0.000200 a.u., initial level n = 3
bath modes = 900, highest frequency = 0.05997 a.u.
gamma = J(Omega)/Omega = 7.3576e-05 a.u.
gamma/Omega = 0.00736
T1 = 1/gamma = 13591.4 a.u. = 0.3288 ps
relative rate error at eta = 0.00608
relative rate error at eta/4 = 0.00151
--- T = 300 K: kT = 0.000950 Eh, x = 10.5258
weak-coupling equilibrium energy/quantum: quantum 0.5000, classical 0.0950
fitted rate/gamma: quantum 1.0061, classical 1.0061
E/quantum at T1: quantum 1.6064, classical 1.3503, Ehrenfest 3.5607
E/quantum at 3 T1: quantum 0.6486, classical 0.2634, Ehrenfest 3.5909
golden rule: k10/gamma = 0.99995, k01/gamma = 2.707e-05
(k10+k01)/gamma = 1.0000, ladder rate/gamma = 0.9999
mixed T1/true T1: repair 1 = 5.2628, repair 2 = 10.5253
mixed T1: repair 1 = 1.7302 ps, repair 2 = 3.4603 ps
prescribed noise: energy gain in T1 = 0.0951 quanta
--- T = 1000 K: kT = 0.003167 Eh, x = 3.1578
weak-coupling equilibrium energy/quantum: quantum 0.5444, classical 0.3167
fitted rate/gamma: quantum 1.0061, classical 1.0061
E/quantum at T1: quantum 1.6358, classical 1.4919, Ehrenfest 3.7023
E/quantum at 3 T1: quantum 0.6920, classical 0.4756, Ehrenfest 3.8031
golden rule: k10/gamma = 1.04437, k01/gamma = 4.445e-02
(k10+k01)/gamma = 1.0888, ladder rate/gamma = 0.9999
mixed T1/true T1: repair 1 = 1.7190, repair 2 = 3.2977
mixed T1: repair 1 = 0.5651 ps, repair 2 = 1.0842 ps
prescribed noise: energy gain in T1 = 0.3169 quanta
--- T = 3000 K: kT = 0.009500 Eh, x = 1.0526
weak-coupling equilibrium energy/quantum: quantum 1.0362, classical 0.9500
fitted rate/gamma: quantum 1.0061, classical 1.0061
E/quantum at T1: quantum 1.9509, classical 1.8964, Ehrenfest 4.1068
E/quantum at 3 T1: quantum 1.1638, classical 1.0819, Ehrenfest 4.4094
golden rule: k10/gamma = 1.53621, k01/gamma = 5.363e-01
(k10+k01)/gamma = 2.0725, ladder rate/gamma = 0.9999
mixed T1/true T1: repair 1 = 1.0906, repair 2 = 1.6168
mixed T1: repair 1 = 0.3585 ps, repair 2 = 0.5316 ps
prescribed noise: energy gain in T1 = 0.9507 quanta
all good
```
